# The 004 peak shift of strained Si0.8Ge0.2 on silicon

## Problem

A Si$_{0.8}$Ge$_{0.2}$ layer is grown on a thick (001) silicon substrate. It is fully strained: its lattice parameter parallel to the interface equals that of the substrate. A symmetric 004 reflection is recorded with Cu K$\alpha_1$ radiation.

Find the angular position of the layer peak relative to the substrate peak. Take the relaxed lattice parameter of the alloy from Vegard's rule, and use the elastic constants of silicon for the layer. Give the shift first to leading order in the mismatch, then from Bragg's law without expansion.

**Data.** The wavelength is $\lambda=1.54059$ Å and the silicon lattice parameter is $a_S=5.43102$ Å. Rounded room-temperature values are used for the rest: $a_{\rm Ge}=5.658$ Å for germanium, and $C_{11}=166$ GPa and $C_{12}=64$ GPa for silicon.

**Conventions.** The shift is $\Delta\theta=\theta_L-\theta_S$, layer minus substrate, where $\theta$ is the Bragg angle between the beam and the reflecting planes. The layer planes are parallel to the substrate planes, so $\Delta\theta$ is also the separation in a rocking curve, in which the sample is turned, provided the detector is open wide enough to accept both diffracted beams. On a $2\theta$ axis the separation is $2\Delta\theta$. Refraction and the interference between layer and substrate waves are neglected.

## Hints

1. Three lattice parameters are needed: that of the substrate, that of the relaxed alloy, and the vertical one of the strained alloy. For each strain, write down which of them is the reference.
2. The layer is held in the plane but has a free upper surface. Which stress component must vanish?
3. The 004 planes are parallel to the surface. Which lattice parameter sets their spacing?
4. The substrate peak is the zero of the angular scale. The spacing change that matters is therefore relative to the substrate, not to the relaxed alloy.
5. Write Bragg's law for both crystals and divide one equation by the other. The wavelength drops out of the ratio.

## Full solution

### The relaxed alloy

Vegard's rule interpolates linearly between the two elements. With germanium fraction $x$,

$$a_L=(1-x)a_S+x\,a_{\rm Ge}.$$

For $x=0.2$,

$$a_L=0.8\times5.43102+0.2\times5.658=5.4764\ \text{Å}.$$

The relaxed mismatch, measured relative to the substrate, is

$$f=\frac{a_L-a_S}{a_S}=\frac{0.0454}{5.4310}=0.00836.$$

The free alloy is larger than silicon by about 0.8 percent. To fit the substrate it must be compressed in the plane.

### The strain in the plane

Elastic strain in the layer is measured from the layer's own stress-free state, so the reference length is $a_L$. Both in-plane directions are forced to the length $a_S$:

$$e_{xx}=e_{yy}=e_\parallel=\frac{a_S-a_L}{a_L}=-0.00829.$$

The negative sign denotes compression. The substrate is taken to be so much thicker than the layer that its own strain is negligible.

### The vertical strain

With axes along the cube edges, the elastic energy per volume of a cubic crystal is

$$
\begin{aligned}
W={}&\tfrac12C_{11}(e_{xx}^2+e_{yy}^2+e_{zz}^2)\\
&+C_{12}(e_{xx}e_{yy}+e_{yy}e_{zz}+e_{zz}e_{xx})\\
&+2C_{44}(e_{xy}^2+e_{yz}^2+e_{zx}^2).
\end{aligned}
$$

The substrate fixes $e_{xx}=e_{yy}=e_\parallel$ and $e_{xy}=0$. The other three components are free, and the layer chooses them so that $W$ is least. The shears $e_{yz}$ and $e_{zx}$ enter only as squares with a positive coefficient, so both vanish. For the vertical strain,

$$\frac{\partial W}{\partial e_{zz}}=C_{11}e_{zz}+C_{12}(e_{xx}+e_{yy})=0.$$

The left side is the stress $\sigma_{zz}$, so this is also the condition that no force acts on the free surface. The second derivative is $C_{11}>0$, which confirms a minimum. Inserting the two equal in-plane strains gives

$$e_\perp=e_{zz}=-r\,e_\parallel,\qquad r=\frac{2C_{12}}{C_{11}}.$$

The factor 2 in $r$ arises because two in-plane directions are compressed, and each pushes the crystal upward. Here

$$r=\frac{2\times64}{166}=0.7711,$$

$$e_\perp=0.7711\times0.00829=0.00639.$$

A numerical minimization of the energy, with the vertical strain and the two out-of-plane shears left free, gives the same vertical strain and vanishing shears.

### The vertical lattice parameter

The strained layer is tetragonal. Its vertical lattice parameter is

$$a_\perp=a_L(1+e_\perp)=a_L-r\,a_Le_\parallel.$$

Since $a_Le_\parallel=a_S-a_L$, this becomes

$$a_\perp=a_L-r(a_S-a_L)=a_L+r(a_L-a_S).$$

Numerically,

$$a_\perp=5.4764+0.7711\times0.0454=5.5114\ \text{Å}.$$

The diffraction experiment compares this length with $a_S$. Subtracting $a_S$ from both sides gives

$$a_\perp-a_S=(a_L-a_S)+r(a_L-a_S)=(1+r)(a_L-a_S).$$

Division by $a_S$ yields the vertical mismatch to the substrate,

$$\varepsilon=\frac{a_\perp-a_S}{a_S}=(1+r)f.$$

No small term was dropped in this algebra. Within linear elasticity, with strain defined relative to the relaxed alloy, the relation holds as written. Linear elasticity itself is accurate only to first order in the strain. At 0.8 percent, a logarithmic or a Lagrangian definition of strain changes the peak shift found below by about $0.002^\circ$ in one direction or the other, and third-order elastic constants contribute at a similar level. The third digit of the shift therefore belongs to the model, not to the real layer. For the present layer,

$$\varepsilon=1.7711\times0.00836=0.0148.$$

The quantities $e_\perp$ and $\varepsilon$ must be kept apart. The first compares the strained layer with the relaxed alloy; the second compares it with the substrate. They are connected by

$$1+\varepsilon=\frac{a_\perp}{a_S}=\frac{a_L}{a_S}\,\frac{a_\perp}{a_L}=(1+f)(1+e_\perp).$$

Using $e_\perp$ for the peak shift would leave out the larger size of the relaxed alloy, which here contributes more than half of $\varepsilon$.

Two limits show what the factor $1+r$ means. If $C_{12}$ were zero, compression in the plane would cause no vertical expansion, and $\varepsilon$ would equal $f$. If $C_{12}$ approached $C_{11}$, then $r$ would approach 2 and $e_\perp$ would approach $-2e_\parallel$. The volume change to first order, $2e_\parallel+e_\perp$, would then vanish, and $\varepsilon$ would approach $3f$. Silicon lies between these limits.

### From lattice parameter to Bragg angle

For a tetragonal crystal, the spacing of planes $hkl$ obeys

$$\frac1{d^2}=\frac{h^2+k^2}{a_\parallel^2}+\frac{l^2}{a_\perp^2}.$$

With $h=k=0$ and $l=4$, the in-plane parameter drops out and $d=a_\perp/4$. For the unstrained substrate the spacing is $a_S/4$. Bragg's law in first order for these planes, $2d\sin\theta=\lambda$, then gives

$$\sin\theta_S=\frac{2\lambda}{a_S},\qquad
\sin\theta_L=\frac{2\lambda}{a_\perp}.$$

Dividing the second equation by the first,

$$\sin\theta_L=\frac{a_S}{a_\perp}\sin\theta_S=\frac{\sin\theta_S}{1+\varepsilon}.$$

A positive $\varepsilon$ makes $\sin\theta_L$ smaller, so the layer peak lies at a lower angle than the substrate peak. Compression in the plane increases the vertical spacing, and a larger spacing diffracts at a smaller angle.

The substrate angle follows from

$$\sin\theta_S=\frac{2\times1.54059}{5.43102}=0.5673,$$

$$\theta_S=34.564^\circ,\qquad t=\tan\theta_S=0.6889.$$

### The shift to leading order

To find how the angle responds to a small mismatch, regard the layer angle as a function $\theta(\varepsilon)$ with $\theta(0)=\theta_S$. It satisfies

$$(1+\varepsilon)\sin\theta(\varepsilon)=\sin\theta_S.$$

The right side is constant. Differentiating with respect to $\varepsilon$ gives

$$\sin\theta+(1+\varepsilon)\cos\theta\,\theta'=0,$$

and therefore

$$\theta'=-\frac{\tan\theta}{1+\varepsilon}.$$

At $\varepsilon=0$ the slope is $-t$. To leading order,

$$\boxed{\Delta\theta\simeq-\varepsilon\tan\theta_S=-\left(1+\frac{2C_{12}}{C_{11}}\right)f\tan\theta_S.}$$

This formula gives radians. Inserting the numbers,

$$\Delta\theta\simeq-0.0148\times0.6889=-0.0102\ \text{rad},$$

which is $-0.58^\circ$.

The two parts of $\varepsilon$ can be read separately at this order. The larger size of the relaxed alloy contributes $-f\tan\theta_S$, about $-0.33^\circ$. The vertical expansion caused by the in-plane compression contributes $-rf\tan\theta_S$, about $-0.25^\circ$.

### The shift without expansion

Bragg's law can be solved for the layer directly:

$$\sin\theta_L=\frac{2\times1.54059}{5.5114}=0.5591,\qquad
\theta_L=33.99^\circ.$$

With more digits kept in the two angles until after the subtraction, the result is

$$\Delta\theta=-0.574^\circ.$$

The corresponding separation on a $2\theta$ axis is $-1.15^\circ$.

The full shift in $\theta$, $-0.574^\circ$, is slightly smaller in magnitude than the leading-order value, $-0.584^\circ$. The next term of the expansion accounts for the difference. Differentiating $\theta'=-\tan\theta/(1+\varepsilon)$ once more, with the product rule,

$$\theta''=-\frac{(1+\tan^2\theta)\,\theta'}{1+\varepsilon}+\frac{\tan\theta}{(1+\varepsilon)^2}.$$

At $\varepsilon=0$, where $\theta'=-t$, this is

$$\theta''(0)=(1+t^2)t+t=2t+t^3.$$

The Taylor term is $\varepsilon^2\theta''(0)/2$, so

$$\Delta\theta=-\varepsilon t+\varepsilon^2\left(t+\frac{t^3}{2}\right)+O(\varepsilon^3).$$

The second term is positive and equals

$$(0.0148)^2\times0.852=1.87\times10^{-4}\ \text{rad},$$

or $0.0107^\circ$. Added to $-0.5844^\circ$ it gives $-0.574^\circ$, in agreement with the direct calculation to the digits shown. Both coefficients of the expansion were also tested against numerical Taylor coefficients of the Bragg angle.

The size of the second term relative to the first is $\varepsilon(1+t^2/2)$, which is 1.8 percent here. The leading-order formula is therefore good enough for an estimate, but a fit to a well-resolved peak should use the full law. The expansion becomes poor for reflections near $\theta=90^\circ$, where $t$ grows without bound.

### Does the intensity peak where Bragg's law says?

Bragg's law can be checked by adding the scattered waves. In the average diamond structure the atoms lie on planes at heights $0$, $1/4$, $1/2$ and $3/4$ of the vertical cell edge. In the layer, these heights stretch in proportion to $a_\perp$. For $N$ equal planes with spacing $d$, the intensity is proportional to

$$\left|\sum_{j=0}^{N-1}e^{iqjd}\right|^2
=\frac{\sin^2(Nqd/2)}{\sin^2(qd/2)},\qquad
q=\frac{4\pi\sin\theta}{\lambda}.$$

The sum is largest when all its terms are in phase. The first such maximum beyond $q=0$ is at $qd=2\pi$, which is $2d\sin\theta=\lambda$.

An explicit numerical sum, with the layer heights taken from the energy minimization, places the two maxima $0.574^\circ$ apart. The comparison is sharp enough to distinguish the full law from its leading-order form. Layer and substrate were summed separately, so it does not test the effect of their interference.

The same sum shows when the layer peak ceases to be distinct. Its first zeros lie where $Nqd/2$ differs from its peak value by $\pi$, that is, at a distance $\delta q=2\pi/T$ from the maximum, with $T=Nd$ the layer thickness. Since $\delta q=(4\pi/\lambda)\cos\theta\,\delta\theta$ for small changes,

$$\delta\theta=\frac{\lambda}{2T\cos\theta_L}.$$

Setting $\delta\theta$ equal to $|\Delta\theta|=0.0100$ rad, with $\cos\theta_L=0.829$, gives $T\approx93$ Å. For a layer about this thin, the central maximum of the layer extends as far as the substrate peak. Reading a shift from two separate maxima is then unsafe, and the whole curve has to be modelled, including the interference neglected here. The interference matters well beyond this thickness. In a kinematic sum of layer and substrate waves across an abrupt interface, the layer maximum is pulled toward the substrate peak by about $0.015^\circ$ at 200 Å, $0.007^\circ$ at 300 Å and $0.002^\circ$ at 550 Å. A much thicker layer gives a narrower peak that lies closer to the Bragg position, but the result applies to it only as long as it remains fully strained. The equilibrium (Matthews–Blakeslee) critical thickness at this mismatch is only about 120 Å, so such a layer is strained metastably, and its strain state has to be verified.

## Variation 1: a relaxed layer

**Question.** The layer has the same composition, but misfit dislocations have relaxed it. How does the shift depend on the degree of relaxation, and what is it for complete relaxation?

**Solution.** Let $R$ run from 0 for a fully strained layer to 1 for a fully relaxed one, and define it through the in-plane parameter

$$a_\parallel=a_S+R(a_L-a_S).$$

The surface is still free, so $e_\perp=-re_\parallel$, now with $e_\parallel=(a_\parallel-a_L)/a_L$. Hence

$$a_\perp=a_L+r(a_L-a_\parallel).$$

From the definition of $R$, $a_L-a_\parallel=(1-R)(a_L-a_S)$. Subtracting $a_S$ from $a_\perp$ and dividing by $a_S$ gives

$$\varepsilon=f\,[1+r(1-R)].$$

For $R=0$ this is the earlier result. For $R=1$ the elastic part vanishes and $\varepsilon=f$. Bragg's law without expansion then gives

$$\Delta\theta=-0.327^\circ.$$

This difference of Bragg angles equals the separation in a rocking curve if the relaxed layer has not tilted relative to the substrate. A tilt within the plane of incidence shifts the layer peak by the tilt angle, to one side or the other.

The 004 position alone therefore does not determine the composition. Under Vegard's rule $f$ is proportional to $x$. With the same elastic constants, a fully strained layer of composition $x'$ has the same $\varepsilon$ as the relaxed layer if

$$(1+r)x'=x,\qquad x'=\frac{0.2}{1.7711}=0.113.$$

A relaxed layer with 20 percent germanium and a strained one with about 11 percent have the same symmetric peak position. A reflection with $h$ or $k$ different from zero distinguishes them, because its spacing also depends on $a_\parallel$.

## Variation 2: which input matters more?

**Question.** The layer is again fully strained. How much does the shift change if (a) the elastic constants are those of the alloy, and (b) the relaxed alloy parameter is 0.001 Å below Vegard's value?

**Solution (a).** Take rounded germanium values $C_{11}=129$ GPa and $C_{12}=48$ GPa, and mix each constant linearly with that of silicon:

$$C_{11}=0.8\times166+0.2\times129=158.6\ \text{GPa},$$

$$C_{12}=0.8\times64+0.2\times48=60.8\ \text{GPa}.$$

Both constants fall by several percent, but the shift depends on their ratio. The factor $r$ changes from 0.771 to 0.767, and the full shift becomes $-0.5725^\circ$ instead of $-0.5739^\circ$. The change is about 0.001°, or 0.2 percent of the shift. Using silicon constants for this layer is a good approximation.

**Solution (b).** With $a_S$ fixed, $a_\perp=a_L+r(a_L-a_S)$ gives

$$\frac{da_\perp}{da_L}=1+r.$$

Differentiating $a_\perp\sin\theta_L=2\lambda$, whose right side is constant, gives

$$\frac{d\theta_L}{da_\perp}=-\frac{\tan\theta_L}{a_\perp}.$$

For a small change $\delta a_L$, the chain rule yields

$$\delta(\Delta\theta)=-(1+r)\frac{\tan\theta_L}{a_\perp}\,\delta a_L.$$

With $\tan\theta_L=0.674$ and $\delta a_L=-0.001$ Å,

$$\delta(\Delta\theta)=\frac{1.7711\times0.674\times0.001}{5.5114}
=2.17\times10^{-4}\ \text{rad},$$

which is $+0.012^\circ$. The direct calculation gives the same value. The sign is positive because a smaller alloy parameter moves the layer peak back toward the substrate peak.

With the rounded constants used here, an error of 0.001 Å thus matters about nine times as much as the change of elastic constants in part (a). The factor is sensitive to the germanium values: $C_{11}=126$ GPa and $C_{12}=44$ GPa would lower it to about three. The lattice parameter remains the more important input. This limits how literally the main result can be taken. The lattice parameter of real silicon-germanium lies below Vegard's line, near this composition by roughly 0.004 Å. That would reduce the magnitude of the shift by about 0.05°, to about 0.52°. The value $-0.58^\circ$ is the leading-order answer for a Vegard alloy. A composition determination should use a measured relation between lattice parameter and composition.

The main numerical results are listed in the output below, most of them with further digits.

## Calculated quantities

```
Ge fraction x: 0.2
K-alpha1 line in copper x units: 1537.400
wavelength: 1.54059 angstrom
Si lattice parameter: 5.43102 angstrom
Ge lattice parameter (input): 5.658 angstrom
Si C11, C12 (input): 166, 64 GPa
Si C44 (input, energy test only): 80 GPa
2*C12/C11: 0.7711
Vegard lattice parameter: 5.47642 angstrom
relaxed mismatch f: 0.008359
in-plane strain of layer: -0.008289
vertical strain of layer, formula: 0.006392
vertical strain of layer, energy minimum: 0.006392
vertical lattice parameter: 5.51142 angstrom
vertical mismatch to substrate eps: 0.014804
004 spacing, substrate: 1.35776 angstrom
004 spacing, layer: 1.37786 angstrom
sin(theta), substrate: 0.567331
sin(theta), layer: 0.559055
Bragg angle, substrate: 34.5643 degrees
Bragg angle, layer: 33.9905 degrees
tan(theta), substrate: 0.68894
first-order shift: -0.010199 rad
first-order shift: -0.5844 degrees
second-order term: +0.0107 degrees
first plus second order: -0.5736 degrees
full Bragg shift in theta: -0.5739 degrees
shift from explicit wave sum: -0.5739 degrees
full separation in 2theta: -1.1477 degrees
shift if layer were fully relaxed: -0.3266 degrees
Ge C11, C12 (input): 129, 48 GPa
mixed C11, C12: 158.6, 60.8 GPa
full shift with mixed constants: -0.5725 degrees
change if alloy parameter is 0.001 angstrom smaller: +0.0124 degrees
```
